How evaporation limits the growth of a chromia scale, part 2

A chromia (Cr2O3) scale on an alloy grows by diffusion while its outer face evaporates. In dry oxygen the vapour is CrO3; with steam a hydroxide forms as well:

Cr2O3 + (3/2) O2 → 2 CrO3
Cr2O3 + (3/2) O2 + 2 H2O → 2 CrO2(OH)2

Let x be the scale thickness, t the time, k the growth constant and v the evaporation rate, as thickness of compact oxide removed per unit time. With k and v constant,

dx/dt = k/x − v

Without evaporation, a scale that starts bare follows the parabolic law x = √(2kt). With evaporation, the limiting thickness and the time scale are

x_L = k/v
t_c = k/v²

With u = x/x_L and τ = t/t_c, a scale that starts bare obeys

τ = −u − ln(1 − u)
u = 1 + W0(−exp(−1 − τ))

Here W0 is the principal branch of the Lambert function, the inverse of w exp(w). The other branch, W₋₁, gives a negative thickness and is rejected. At early times, with s = √(2τ) in this series only,

u = s − s²/3 + s³/36 + …

The rate k/x is infinite at x = 0. At very small thickness another process sets the real rate, and k/x should not be trusted there.

The thickness of all the oxide ever formed is x + vt, because

∫ (k/x) dt = x + vt

The example is a chromia-forming nickel alloy at 1273 K in fast, humid air, starting bare, with the rough typical values k = 0.2 µm²/h and v = 0.01 µm/h. Then x_L = 20 µm and t_c = 2000 h. At 2000 h, x = 16.8 µm and x + vt = 36.8 µm, while the parabolic law gives 28.3 µm, which is 68 % too high relative to x.

Q: In practice I weigh the specimen. The weight should level off when the thickness does.

A: It does not level off. The specimen gains oxygen when oxide forms, and loses whole Cr2O3 when oxide evaporates. The vapour contains more oxygen than Cr2O3 does, but that extra oxygen comes from the gas and leaves with the gas, so it never counts in the weight of the specimen.

Let ρ be the oxide density and f the mass fraction of oxygen in Cr2O3, which is 48.0/152.0 = 0.316. The oxygen gained per unit area is ρf(x + vt), and the oxide lost is ρvt. The weight change per unit area is

Δm = ρf(x + vt) − ρvt = ρ[f x − (1 − f)vt]

The thickness x is bounded and vt is not, so in this model the weight change must become negative in the end.

Q: Then there is a maximum. Where?

A: Each unit of new oxide adds a fraction f of its mass, and each unit of evaporated oxide removes all of its mass. The rate is

d(Δm)/dt = ρ(f k/x − v)

It vanishes at x = f k/v, that is, at u = f. Since x keeps rising, the rate is positive before this point and negative after it, so there is one maximum. Its time follows from the relation between τ and u:

τ_p = −f − ln(1 − f) = −0.3158 + 0.3795 = 0.0637

This number does not depend on k or v. For the example it gives 0.0637 × 2000 = 127 h, at a thickness of 0.3158 × 20 = 6.3 µm. With ρ = 5.2 g/cm³, each µm of oxide weighs 0.52 mg/cm². The maximum gain is

Δm_p = 0.52 × (0.3158 × 6.32 − 0.6842 × 0.01 × 127.4) ≈ 0.58 mg/cm²

The weight is back at its initial value when f x = (1 − f)vt, which happens at about 514 h. The scale is then 11.1 µm thick and still growing. At 2000 h the weight change is −4.35 mg/cm².

Q: So someone who weighs the specimen at 514 h finds no change and concludes that nothing has happened.

A: On the weight alone, yes, although 11.1 µm of scale is present. A continuous weight record says much more. Insert u = f and τ = τ_p into Δm:

Δm_p = ρ(k/v)[f² − (1 − f)τ_p]

The bracket is 0.0997 − 0.0436 = 0.0561. The height of the maximum gives k/v, and its time gives k/v² = t_p/0.0637. Dividing the first by the second gives v, and then k follows. This needs constant k and v from the start, a bare initial surface, no spalling, and no other oxide contributing to the weight. The maximum is also flat: in the example the weight stays within 1 % of its peak from 103 to 154 h, so t_p is hard to read, and a fit to the whole record fixes k and v better.

Q: If the thickness becomes steady, the alloy is at least safe.

A: A steady thickness is not a steady amount of metal. One mole of Cr2O3 consumes two moles of chromium. Suppose that each chromium atom removed takes the mean atomic volume of the alloy with it, and that no pores remain. The metal surface then recedes by r(x + vt), where

r = 2V_m/V_ox = 2 × 7.0/29.23 = 0.479

Here V_m = 7.0 cm³/mol is the molar volume of the alloy and V_ox = 29.23 cm³/mol that of the oxide. At 2000 h the recession is 0.479 × 36.8 = 17.6 µm. At late times it continues at the constant rate rv, about 0.005 µm/h. A constant scale thickness then means that oxide is made as fast as it is lost.

Q: All that chromium has to arrive at the surface. Your model treats the alloy as an unlimited supply.

A: It does, and in this example that assumption cannot hold indefinitely. Let n(y, t) be the fall in the chromium mole fraction at depth y in the alloy, and D the diffusion coefficient there, taken as constant. Treat the alloy as a half-space and neglect the recession for the moment. Then

∂n/∂t = D ∂²n/∂y²

The scale takes up 2(k/x)/V_ox moles of chromium per unit area and time. Dividing by the alloy concentration 1/V_m turns this into a demand in mole fraction times length per time:

q(t) = r k/x(t)

Now find the response to a small amount Q removed at the surface at time zero. It is

n = [Q/√(πDt)] exp(−y²/(4Dt))

To check this, differentiate. In time, ∂n/∂t = n[−1/(2t) + y²/(4Dt²)]. In depth, ∂n/∂y = −n y/(2Dt), and a second derivative gives ∂²n/∂y² = n[y²/(4D²t²) − 1/(2Dt)]. Multiplied by D, this equals the time derivative. The slope vanishes at y = 0, so nothing further leaves through the surface. The integral over depth is [Q/√(πDt)] × √(πDt) = Q, so the amount is right.

The diffusion equation is linear, so the responses to all earlier removals q(s) ds add up. At the surface the total fall is

ΔN(t) = [r/√(πD)] ∫ [k/x(s)]/√(t − s) ds, with s from 0 to t

Q: What does the integral give before evaporation matters?

A: Then x = √(2ks) and k/x = √(k/2)/√s. What remains is the integral of 1/√(s(t − s)). Substitute s = t sin²θ. Then ds = 2t sinθ cosθ dθ and √(s(t − s)) = t sinθ cosθ, so the integrand is 2 dθ. Between 0 and π/2 the integral is π, whatever t is. Hence

ΔN = r √(πk/(2D))

Parabolic growth from a bare surface lowers the surface chromium by a fixed amount at once and then holds it there, because demand and supply both fall as 1/√t. The words "at once" rest on the infinite starting rate: with a film of 0.1 µm present from the start, 90 % of the fall is reached after about an hour. With the rough value D = 4 µm²/h, this is 0.479 × √(0.0785) = 0.13.

Q: And with evaporation?

A: The demand no longer falls to zero. As u < 1, k/x stays above v. The steady part v alone contributes, since the integral of 1/√(t − s) is 2√t,

2rv √(t/(πD))

which grows without limit. At 2000 h the full integral gives ΔN = 0.188. I solved the diffusion equation separately, by dividing the alloy into thin cells and stepping forward in time with the same chromium demand, and this also gave 0.188.

If the alloy starts with a chromium mole fraction of 0.25, the calculated surface value falls to zero at about 6100 h. The scale is then 19.6 µm thick. So the limiting thickness cannot be held indefinitely. The surface needs some chromium to keep chromia stable, so within this estimate the model must fail before 6100 h. How much earlier depends on the content required: the calculated surface value passes 0.10 at about 250 h, when x is 42 % of x_L, and 0.05 at about 2700 h, when x is 89 % of x_L.

Q: You left out the recession of the metal. Does that spoil the estimate?

A: It limits its accuracy. Two corrections enter, and both lower the fall. First, the surface recedes at the rate q through metal that holds a chromium fraction N_s, so diffusion has to supply only q(1 − N_s). This remains even when diffusion is fast: for very large D the fixed-surface fall is too large by the factor 1/(1 − 0.25) = 1.33. Second, the surface moves into less depleted metal. This depends on the ratio of the recession to the diffusion length √(Dt), which at 2000 h is 17.6 µm to 89 µm, or 0.20. At 2000 h either correction alone lowers the fall from 0.188 to about 0.17. With the moving surface included, the parabolic fall is about 0.11 instead of 0.13, the fall at 2000 h about 0.15 instead of 0.188, and the surface value reaches zero at about 9800 h instead of 6100 h. D is also a rough value: with the moving surface, halving it gives about 3400 h and doubling it about 22000 h. Read these times only as an order of magnitude. A thin sheet has a finite stock of chromium, which the half-space does not represent.

Q: What about the infinite growth rate at the start? You promised a number.

A: Suppose that the first 0.1 µm is not described by k/x at all. In the model this film takes about x²/(2k) = 0.01/0.4 = 0.025 h to form. If it was present from the start, the whole curve is shifted by that time. If another process takes an hour to form it, the shift is about an hour. Against 2000 h neither matters.

Q: Furnaces are not perfectly set either.

A: That matters more. Assume an activation energy of 250 kJ/mol for growth, a rough value. Raising the temperature by 10 K multiplies k by

exp[(250000/8.314)(1/1273 − 1/1283)] = 1.20

With v held fixed, x_L rises by the same 20 %. The thickness at 2000 h rises from 16.8 to 19.4 µm, or 15 %. It responds more strongly than the parabolic law, where x varies as √k and would rise by about 10 %. In reality v changes with temperature as well.

Q: How sure are you of v? It seems to decide everything.

A: It is the input that depends most on the surroundings. Two moles of vapour leave for each mole of Cr2O3, so the vapour flux is 2v/V_ox. If a gas film limits the removal and the incoming gas carries no chromium, the flux is also h p/(RT), where p is the vapour pressure at the surface, h the mass-transfer coefficient and R the gas constant. Hence

p = 2vRT/(h V_ox)

In SI units v is 2.78 × 10⁻¹² m/s. Take h = 0.03 m/s, which for laminar flow along a flat surface corresponds roughly to 0.3 m/s over a 2 cm specimen or 2 m/s over 10 cm; faster flow gives larger values. The example then needs p = 0.067 Pa. This cannot exceed the equilibrium vapour pressure, which at 1273 K calls for roughly 10 % steam in the air; with less steam the flow must be faster. At fixed p, v is proportional to h. Doubling h doubles v, which halves x_L and divides t_c by four, with k held fixed. A result from one furnace therefore cannot be carried to another without knowing the flow.

Q: Then how close is your example to a real part?

A: The values of k and v are meant for a chromia former near 1273 K. In the other common unit k is 5.6 × 10⁻¹³ cm²/s, and measured constants differ between alloys by more than a factor of ten; at fixed v, the limit shifts by the same factor. The evaporation rate belongs to fast, humid gas. In slow, dry air at this temperature it is much lower, and the parabolic law then serves for longer. Its error still grows with time, however: with v ten times lower it is 5 % too high at 2000 h and 28 % at 50000 h, and with v a hundred times lower about 2 % at 50000 h. The assumption of an unlimited chromium supply is clearly broken: by 2000 h the calculated surface content has fallen from 0.25 to about 0.06, or to about 0.10 when the recession is included. The calculation keeps k fixed during this fall, so it does not say how far the thickness itself would move.

Q: And a part that is heated and cooled every day?

A: Then the isothermal result may not apply at all. Take a difference in thermal expansion of 8 × 10⁻⁶ per K between alloy and oxide, and cooling by 950 K. If nothing relaxes and the alloy is much thicker than the scale, the misfit strain is ε = 8 × 10⁻⁶ × 950 = 0.0076. The scale is compressed equally in two directions. With Young's modulus E = 250 GPa and Poisson's ratio ν = 0.3, the stress is

σ = Eε/(1 − ν) = 250 × 0.0076/0.7 = 2.7 GPa

Each of the two directions stores σε/2 per unit volume, so the energy per unit area is σεx. For the scale of 2000 h this is 347 J/m²; for the 2.9 µm formed in the first 24 h it is about 61 J/m². The energy needed to separate an oxide from its alloy is, as a rough size, some tens of J/m² or less. The thick scale has energy enough to detach, and for the one-day scale the two figures are comparable; a crack must still start, and relaxation would lower the stored energy. Where the scale comes off, x returns to zero, growth restarts at its fastest, and chromium is used up sooner than calculated here. The numerical output below lists the main values for the example, with the metal surface held fixed in the chromium calculation.

Calculated quantities

```
Temperature: 1273 K
Growth constant k: 0.20 um^2/h = 5.56e-13 cm^2/s
Evaporation rate v: 0.010 um/h
Limiting thickness k/v: 20.0 um
Time scale k/v^2: 2000 h
t (h) | x (um) | sqrt(2kt) (um) | excess (%) | x+vt (um)
10 | 1.934 | 2.000 | 3.4 | 2.03
100 | 5.676 | 6.325 | 11.4 | 6.68
500 | 11.024 | 14.142 | 28.3 | 16.02
1000 | 13.966 | 20.000 | 43.2 | 23.97
2000 | 16.828 | 28.284 | 68.1 | 36.83
5000 | 19.377 | 44.721 | 130.8 | 69.38
Largest relative deviation from integration: 1.8e-10
Other branch at 2000 h: -42.92 um
Time to 90 % of limit: 2805 h
Early cubic coefficient, numeric: 0.02781; 1/36 = 0.02778
Oxide density: 5.2 g/cm^3
Oxygen mass fraction f: 0.3158
Weight maximum at v^2 t/k = 0.0637
Weight maximum: time 127 h
Weight maximum: thickness 6.32 um
Weight maximum: gain 0.584 mg/cm^2
Weight change back to zero: 514 h
Thickness at that time: 11.14 um
Weight change at 2000 h: -4.35 mg/cm^2
Oxide molar volume: 29.23 cm^3/mol
Alloy molar volume: 7.0 cm^3/mol
Volume ratio r: 0.479
Alloy diffusion coefficient: 4.0 um^2/h
Initial Cr mole fraction: 0.25
Surface Cr drop at 2000 h, integral: 0.188
Surface Cr drop at 2000 h, cells: 0.188
Surface Cr exhausted at: 6105 h
Thickness at exhaustion: 19.65 um
Metal recession at 2000 h: 17.6 um
Diffusion length sqrt(Dt): 89.4 um
Initial film 0.1 um: time lead 0.0251 h
Growth activation energy: 250 kJ/mol
10 K hotter: k times 1.202
10 K hotter: x at 2000 h = 19.37 um
Cooling by 950 K: misfit strain 7.60e-03
Oxide modulus: 250 GPa; Poisson ratio 0.3
Expansion difference: 8.0e-06 1/K
Unrelaxed stress: 2.71 GPa
Stored energy at 2000 h thickness: 347 J/m^2
Gas mass-transfer coefficient: 0.03 m/s
Vapour pressure needed: 0.067 Pa
```
